# Kinetic Monte Carlo of the surviving interstitial yield per implanted ion: verification in Python

```python
"""Surviving interstitial yield per implanted ion by kinetic Monte Carlo.

Result under test: for N ions, each giving F Frenkel pairs and one extra
interstitial, the numbers of interstitials N_I and vacancies N_V obey
    N_I - N_V + S_I - S_V = N        after every event,
where S_I and S_V count captures by the surface z = 0.  The mean of
sum(z_I) - sum(z_V) is constant at fixed times for any mobilities.  For equal
mobilities the mean of N_I - N_V is sum_I h(z) - sum_V h(z) over the starting
sites, h(z) being the chance that one walker has not yet reached the surface.
Sites are (x, y, z) in lattice steps, periodic in x and y.  Hop rates are the
total rates over six directions.  Species 0 is interstitial, 1 is vacancy.
"""
import math
import random
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import expm_multiply
from scipy.special import erf, ive

STEPS = ((1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, 1), (0, 0, -1))


def neighbours(site, width):
    x, y, z = site
    return [((x + dx) % width, (y + dy) % width, z + dz) for dx, dy, dz in STEPS]


def anneal(start_i, start_v, n_ions, rate_i, rate_v, times, width, rng,
           reach=False, binding=False):
    """Return rows (N_I, N_V, S_I, S_V, depth moment, bound I) and event count.

    reach: recombine also from neighbouring sites.
    binding: interstitials that meet become immobile for good; this option
    is meant for immobile vacancies only.
    """
    assert not (binding and rate_v > 0)
    pos = [list(start_i), list(start_v)]
    ints, vacs = pos
    occ = [{}, {}]
    for species in (0, 1):
        for site in pos[species]:
            occ[species][site] = occ[species].get(site, 0) + 1
    surface = [0, 0]
    bound, bound_sites = [], set()
    recombined = 0
    n_start_v = len(start_v)

    def remove(species, index):
        sites, table = pos[species], occ[species]
        site = sites[index]
        last = sites.pop()
        if index < len(sites):
            sites[index] = last
        if table[site] == 1:
            del table[site]
        else:
            table[site] -= 1

    def find_partner(species, site):
        table = occ[1 - species]
        if site in table:
            return site
        if reach:
            for near in neighbours(site, width):
                if near in table:
                    return near
        return None

    for index in reversed(range(len(ints))):
        partner = find_partner(0, ints[index])
        if partner is not None:
            remove(1, vacs.index(partner))
            remove(0, index)
            recombined += 1
    assert len(ints) - len(vacs) == n_ions

    rows, clock, events, mark = [], 0.0, 0, 0
    rand, log = rng.random, math.log
    while True:
        weight_i = rate_i * len(ints)
        total = weight_i + rate_v * len(vacs)
        clock = clock - log(1.0 - rand()) / total if total > 0 else math.inf
        while clock > times[mark]:
            assert sum(occ[0].values()) == len(ints)
            assert sum(occ[1].values()) == len(vacs)
            moment = (sum(s[2] for s in ints) + sum(s[2] for s in bound)
                      - sum(s[2] for s in vacs))
            rows.append((len(ints) + len(bound), len(vacs), surface[0],
                         surface[1], moment, len(bound)))
            mark += 1
            if mark == len(times):
                return rows, events
        pick = rand() * total
        if pick < weight_i or rate_v == 0:
            species, index = 0, int(pick / rate_i)
        else:
            species, index = 1, int((pick - weight_i) / rate_v)
        sites, here = pos[species], occ[species]
        if index >= len(sites):          # guards against rounding at the edge
            index = len(sites) - 1
        old = sites[index]
        x, y, z = old
        direction = int(rand() * 6)
        if direction == 0:
            z += 1
        elif direction == 1:
            z -= 1
        elif direction == 2:
            x = (x + 1) % width
        elif direction == 3:
            x = (x - 1) % width
        elif direction == 4:
            y = (y + 1) % width
        else:
            y = (y - 1) % width
        if z == 0:
            remove(species, index)
            surface[species] += 1
        else:
            new = (x, y, z)
            count = here[old]
            if count == 1:
                del here[old]
            else:
                here[old] = count - 1
            here[new] = here.get(new, 0) + 1
            sites[index] = new
            if reach or new in occ[1 - species]:
                partner = find_partner(species, new)
                if partner is not None:
                    remove(1 - species, pos[1 - species].index(partner))
                    remove(species, index)
                    recombined += 1
            elif binding and (new in bound_sites or here[new] > 1):
                while new in here:
                    remove(0, ints.index(new))
                    bound.append(new)
                bound_sites.add(new)
        events += 1
        assert (len(ints) + len(bound) - len(vacs)
                + surface[0] - surface[1] == n_ions)
        assert len(vacs) + surface[1] + recombined == n_start_v


def master_equation(start_i, start_v, rate_i, rate_v, time, width, ceiling):
    """Mean N_I and N_V from the full probability vector of a small lattice."""
    first = (tuple(sorted(start_i)), tuple(sorted(start_v)))
    label, queue = {first: 0}, [first]
    source, target, rate = [], [], []
    for state in queue:                  # the queue grows while it is read
        origin = label[state]
        for species, hop in ((0, rate_i / 6), (1, rate_v / 6)):
            for k, site in enumerate(state[species]):
                for new in neighbours(site, width):
                    if new[2] > ceiling:
                        continue
                    groups = [list(state[0]), list(state[1])]
                    groups[species].pop(k)
                    if new in groups[1 - species]:
                        groups[1 - species].remove(new)
                    elif new[2] > 0:
                        groups[species].append(new)
                    after = (tuple(sorted(groups[0])), tuple(sorted(groups[1])))
                    if after not in label:
                        label[after] = len(queue)
                        queue.append(after)
                    source += [origin, origin]
                    target += [label[after], origin]
                    rate += [hop, -hop]
    size = len(queue)
    flow = coo_matrix((rate, (target, source)), shape=(size, size)).tocsr()
    start = np.zeros(size)
    start[0] = 1.0
    prob = expm_multiply(flow * time, start)
    assert abs(prob.sum() - 1) < 1e-9
    return (sum(p * len(s[0]) for p, s in zip(prob, queue)),
            sum(p * len(s[1]) for p, s in zip(prob, queue)), size)


def survival(z, tau):
    """Chance that a walker from layer z has not met z = 0; tau = z-hops."""
    return float(ive(np.abs(np.arange(-z + 1, z + 1)), tau).sum())


def mean_and_error(values):
    values = np.asarray(values, float)
    return values.mean(), values.std(ddof=1) / math.sqrt(len(values))


# ---- Event algorithm against the complete master equation ----------------
rng = random.Random(20)
small_i, small_v = [(0, 0, 1), (1, 1, 2)], [(0, 1, 2)]
exact_i, exact_v, n_states = master_equation(small_i, small_v, 1.0, 0.3, 3.0, 2, 6)
small = np.array([anneal(small_i, small_v, 1, 1.0, 0.3, [3.0], 2, rng)[0][0]
                  for _ in range(20000)])
small_mean_i, small_err_i = mean_and_error(small[:, 0])
small_mean_v, small_err_v = mean_and_error(small[:, 1])
assert abs(small_mean_i - exact_i) < 4 * small_err_i
assert abs(small_mean_v - exact_v) < 4 * small_err_v

# ---- Rough parameters in the regime of boron-implanted SiC ---------------
SPACING = 0.31            # nm, hop length
WIDTH = 32                # lattice steps, lateral cell edge
IONS = 10                 # ions per cell
CELLS = 12                # independent cells
PAIRS = 16                # Frenkel pairs per ion
ION_DEPTH, ION_SPREAD = 8.0, 2.5      # nm
VAC_DEPTH, VAC_SPREAD = 5.5, 2.5      # nm
LATERAL = 2.0             # nm, spread of vacancies about the ion track
SHIFT, PAIR_SPREAD = 1.0, 1.0         # nm, forward shift and spread of I from V
TEMPERATURE = 900.0       # K
BARRIER_I, BARRIER_V = 0.9, 3.7       # eV
ATTEMPT = 1e13            # 1/s
TIMES_US = [0.2, 2.0, 8.0, 16.0]      # microseconds
ATOM_DENSITY = 9.6e22     # 1/cm3, all atoms of SiC
PERMITTIVITY = 9.7        # relative

kT = constants.k * TEMPERATURE / constants.e
rate_i = ATTEMPT * math.exp(-BARRIER_I / kT) * 1e-6      # per microsecond
rate_v = ATTEMPT * math.exp(-BARRIER_V / kT) * 1e-6
end = TIMES_US[-1]
tau_end = rate_i * end / 3
diffusivity = rate_i * 1e6 * (SPACING * 1e-7) ** 2 / 6   # cm2/s
dose = IONS / (WIDTH * SPACING * 1e-7) ** 2


def implant(rng):
    """Starting sites: displaced pair interstitials, vacancies, extra atoms."""
    edge = WIDTH * SPACING

    def site(point):
        return (round(point[0] / SPACING) % WIDTH,
                round(point[1] / SPACING) % WIDTH, round(point[2] / SPACING))

    pair_i, vacancies, extra = [], [], []
    for _ in range(IONS):
        x0, y0 = rng.random() * edge, rng.random() * edge
        while True:
            stop = site((x0, y0, rng.gauss(ION_DEPTH, ION_SPREAD)))
            if stop[2] >= 1:
                break
        extra.append(stop)
        made = 0
        while made < PAIRS:
            v = (rng.gauss(x0, LATERAL), rng.gauss(y0, LATERAL),
                 rng.gauss(VAC_DEPTH, VAC_SPREAD))
            i = (rng.gauss(v[0], PAIR_SPREAD), rng.gauss(v[1], PAIR_SPREAD),
                 rng.gauss(v[2] + SHIFT, PAIR_SPREAD))
            site_v, site_i = site(v), site(i)
            if site_v[2] >= 1 and site_i[2] >= 1:
                vacancies.append(site_v)
                pair_i.append(site_i)
                made += 1
    return pair_i, vacancies, extra


rng = random.Random(7)
cells = [implant(rng) for _ in range(CELLS)]
total_events = 0


def run(r_i, r_v, seed, separated=True, **options):
    """Per-ion records, shape (cells, times, quantities)."""
    global total_events
    rng = random.Random(seed)
    table = []
    for pair_i, vacancies, extra in cells:
        start_i = (pair_i if separated else vacancies) + extra
        rows, events = anneal(start_i, vacancies, IONS, r_i, r_v, TIMES_US,
                              WIDTH, rng, **options)
        total_events += events
        table.append(rows)
    return np.array(table, float) / IONS


results = {
    "SiC, V immobile": run(rate_i, 0.0, 1),
    "equal mobility": run(rate_i, rate_i, 2),
    "only V mobile": run(0.0, rate_i, 3),
    "I-I binding": run(rate_i, 0.0, 4, binding=True),
    "neighbour capture": run(rate_i, 0.0, 5, reach=True),
    "zero separation": run(rate_i, 0.0, 6, separated=False),
}

# ---- First-moment law for unlike mobilities and with binding -------------
moment_start = np.array([(sum(s[2] for s in p + e) - sum(s[2] for s in v)) / IONS
                         for p, v, e in cells])
moment_end = {}
for name in ("SiC, V immobile", "equal mobility", "only V mobile", "I-I binding"):
    drift, error = mean_and_error(results[name][:, -1, 4] - moment_start)
    moment_end[name] = (moment_start.mean() + drift, error)
    assert abs(drift) < 4.5 * error, (name, drift, error)

# ---- Equal-mobility law and zero-separation law --------------------------
deepest = max(s[2] for p, v, e in cells for s in p + v + e)
h = [0.0] + [survival(z, tau_end) for z in range(1, deepest + 1)]
continuum_gap = max(abs(h[z] - erf(z / math.sqrt(2 * tau_end)))
                    for z in range(1, deepest + 1))
assert continuum_gap < 2e-3
net_law = np.array([(sum(h[s[2]] for s in p + e) - sum(h[s[2]] for s in v)) / IONS
                    for p, v, e in cells])
equal = results["equal mobility"][:, -1]
gap, error = mean_and_error(equal[:, 0] - equal[:, 1] - net_law)
assert abs(gap) < 4.5 * error
net_equal, net_equal_error = mean_and_error(equal[:, 0] - equal[:, 1])
assert net_equal - 3 * net_equal_error > 1      # a net yield above one is real

plus_one_law = np.array([sum(h[s[2]] for s in e) / IONS for p, v, e in cells])
gap, error = mean_and_error(results["zero separation"][:, -1, 0] - plus_one_law)
assert abs(gap) < 4.5 * error


# ---- Continuum capture radius of same-site recombination -----------------
def mean_visits(distance):
    """Mean visits to a site this many steps along an axis, cubic walk."""
    cut = 100.0
    body = quad(lambda s: 2 * s * ive(distance, s * s / 3) * ive(0, s * s / 3) ** 2,
                0, cut, limit=300)[0]
    return body + 2 * (2 * math.pi / 3) ** -1.5 / cut


visits = mean_visits(0)
capture_radius = 6 * SPACING / (4 * math.pi * visits)
hit_from_ten = mean_visits(10) / visits
assert abs(hit_from_ten * 10 * SPACING / capture_radius - 1) < 0.02

# ---- Sizes of neglected effects ------------------------------------------
layers = np.array([s[2] * SPACING for p, v, e in cells for s in v])
counts, _ = np.histogram(layers, bins=np.arange(0, 20, 1.0))
peak_density = counts.max() / (CELLS * (WIDTH * SPACING) ** 2) * 1e21
coulomb_length = constants.e / (4 * math.pi * constants.epsilon_0
                                * PERMITTIVITY * kT) * 1e9
separation = np.mean([a[2] - b[2] for p, v, e in cells for a, b in zip(p, v)])
assert rate_v * end < 1e-6                      # vacancies are immobile here

# ---- Output --------------------------------------------------------------
print(f"small lattice: {n_states} states, 20000 runs")
print(f" mean N_I: master eq {exact_i:.4f}, KMC {small_mean_i:.4f} +- {small_err_i:.4f}")
print(f" mean N_V: master eq {exact_v:.4f}, KMC {small_mean_v:.4f} +- {small_err_v:.4f}")
print(f"T {TEMPERATURE:.0f} K, kT {kT:.5f} eV, barriers {BARRIER_I}, {BARRIER_V} eV")
print(f"attempt rate {ATTEMPT:.0e} 1/s, hop length {SPACING} nm")
print(f"cell edge {WIDTH * SPACING:.2f} nm, {IONS} ions/cell, {CELLS} cells")
print(f"dose {dose:.3e} 1/cm2, {PAIRS} pairs/ion")
print(f"ion depth {ION_DEPTH} +- {ION_SPREAD} nm, V depth {VAC_DEPTH} +- {VAC_SPREAD} nm")
print(f"V lateral spread {LATERAL} nm, I-V spread {PAIR_SPREAD} nm per axis")
print(f"forward I-V shift: set {SHIFT} nm, sampled {separation * SPACING:.3f} nm")
print(f"I hop rate {rate_i * 1e6:.3e} 1/s, D_I {diffusivity:.3e} cm2/s")
print(f"hops per I in {end:.0f} us: {rate_i * end:.0f}")
print(f"rms depth change in {end:.0f} us: {math.sqrt(tau_end) * SPACING:.2f} nm")
print("SiC case, per ion:  t(us)   I      V      S_I    I-V")
for k, t in enumerate(TIMES_US):
    row = results["SiC, V immobile"][:, k].mean(axis=0)
    print(f"  {t:5.1f}  {row[0]:.3f}  {row[1]:.3f}  {row[2]:.3f}  {row[0] - row[1]:.3f}")
print(f"all cases at {end:.0f} us, per ion: I +- error, V, S_I, S_V, I-V +- error")
for name, data in results.items():
    last = data[:, -1]
    y, dy = mean_and_error(last[:, 0])
    net, dnet = mean_and_error(last[:, 0] - last[:, 1])
    _, v, s_i, s_v = last.mean(axis=0)[:4]
    print(f" {name}: {y:.3f} +- {dy:.3f}, {v:.3f}, {s_i:.3f}, {s_v:.3f}, "
          f"{net:.3f} +- {dnet:.3f}")
print(f"bound I per ion in binding case: {results['I-I binding'][:, -1, 5].mean():.3f}")
print(f"equal-mobility law for I-V: {net_law.mean():.3f} per ion")
print(f" extra atoms give {plus_one_law.mean():.3f}, "
      f"pairs give {(net_law - plus_one_law).mean():.3f}")
print(f"zero-separation law for I: {plus_one_law.mean():.3f} per ion")
print(f"largest lattice-continuum gap in h: {continuum_gap:.1e}")
print(f"depth moment at start: {moment_start.mean() * SPACING:.2f} nm per ion")
for name, (value, error) in moment_end.items():
    print(f" at end, {name}: {value * SPACING:.2f} +- {error * SPACING:.2f} nm")
print(f"mean visits to start site u: {visits:.4f}")
print(f"capture radius: {capture_radius:.4f} nm")
print(f"hit chance from 10 steps: lattice {hit_from_ten:.5f}, "
      f"radius/distance {capture_radius / (10 * SPACING):.5f}")
print(f"V hops in {end:.0f} us at {BARRIER_V} eV: {rate_v * end:.1e}")
print(f"peak V density {peak_density:.2e} 1/cm3, "
      f"{100 * peak_density / ATOM_DENSITY:.2f} % of atoms")
print(f"Coulomb length, unit charges, eps {PERMITTIVITY}: {coulomb_length:.2f} nm")
print(f"rate factor for 0.1 eV barrier error: {math.exp(0.1 / kT):.2f}")
print(f"events with both balances checked, six cases: {total_events}")
print("ALL CHECKS PASSED")
```

Output:

```
small lattice: 7525 states, 20000 runs
 mean N_I: master eq 1.1011, KMC 1.0998 +- 0.0046
 mean N_V: master eq 0.4661, KMC 0.4604 +- 0.0035
T 900 K, kT 0.07756 eV, barriers 0.9, 3.7 eV
attempt rate 1e+13 1/s, hop length 0.31 nm
cell edge 9.92 nm, 10 ions/cell, 12 cells
dose 1.016e+13 1/cm2, 16 pairs/ion
ion depth 8.0 +- 2.5 nm, V depth 5.5 +- 2.5 nm
V lateral spread 2.0 nm, I-V spread 1.0 nm per axis
forward I-V shift: set 1.0 nm, sampled 1.008 nm
I hop rate 9.125e+07 1/s, D_I 1.461e-08 cm2/s
hops per I in 16 us: 1460
rms depth change in 16 us: 6.84 nm
SiC case, per ion:  t(us)   I      V      S_I    I-V
    0.2  15.583  14.658  0.075  0.925
    2.0  10.017  9.692  0.675  0.325
    8.0  5.242  5.942  1.700  -0.700
   16.0  3.725  4.908  2.183  -1.183
all cases at 16 us, per ion: I +- error, V, S_I, S_V, I-V +- error
 SiC, V immobile: 3.725 +- 0.124, 4.908, 2.183, 0.000, -1.183 +- 0.159
 equal mobility: 2.700 +- 0.099, 0.892, 1.950, 2.758, 1.808 +- 0.141
 only V mobile: 5.575 +- 0.103, 1.450, 0.000, 3.125, 4.125 +- 0.129
 I-I binding: 9.467 +- 0.121, 9.550, 1.083, 0.000, -0.083 +- 0.052
 neighbour capture: 2.292 +- 0.089, 2.233, 0.942, 0.000, 0.058 +- 0.068
 zero separation: 0.717 +- 0.052, 0.000, 0.283, 0.000, 0.717 +- 0.052
bound I per ion in binding case: 8.792
equal-mobility law for I-V: 1.894 per ion
 extra atoms give 0.725, pairs give 1.169
zero-separation law for I: 0.725 per ion
largest lattice-continuum gap in h: 5.6e-05
depth moment at start: 24.01 nm per ion
 at end, SiC, V immobile: 26.37 +- 2.01 nm
 at end, equal mobility: 22.90 +- 1.39 nm
 at end, only V mobile: 21.76 +- 1.40 nm
 at end, I-I binding: 23.04 +- 1.02 nm
mean visits to start site u: 1.5164
capture radius: 0.0976 nm
hit chance from 10 steps: lattice 0.03159, radius/distance 0.03149
V hops in 16 us at 3.7 eV: 3.1e-13
peak V density 3.05e+20 1/cm3, 0.32 % of atoms
Coulomb length, unit charges, eps 9.7: 1.91 nm
rate factor for 0.1 eV barrier error: 3.63
events with both balances checked, six cases: 4542397
ALL CHECKS PASSED
```
